Dear colleague,

Surface oxidation injects silicon self-interstitials into the wafer beneath it. An oxide precipitate that needs room, and makes it by absorbing vacancies and emitting interstitials, must then push its interstitials into a crystal that already holds too many. Below I derive what this does to the critical radius and to the nucleation rate.

## Premises and conventions

1. The precipitate is a sphere of composition SiO$_x$, with stress-free volume $\Omega_p$ per formula unit. It contains $n$ oxygen atoms. With $v=\Omega_p/x$ the stress-free volume per oxygen atom, its stress-free radius $r$ obeys $\tfrac{4}{3}\pi r^3=nv$.
2. For each oxygen atom taken up, $\beta\ge 0$ vacancies are absorbed and $\gamma\ge 0$ interstitials are emitted. Both numbers are fixed along the growth path.
3. Oxygen, vacancies and interstitials (indices O, V, I) form ideal dilute solutions. Their supersaturations are $S_i=C_i/C_i^*$. Here $C_V^*$ and $C_I^*$ are the thermal-equilibrium concentrations, and $C_O^*$ is the oxygen concentration in equilibrium with stress-free SiO$_x$ across a flat interface when $S_V=S_I=1$.
4. The interface energy per area, $\sigma$, is constant and multiplies the area $4\pi r^2$.
5. Matrix and precipitate are isotropic and linearly elastic, the matrix is infinite, and the interface stays coherent. $\mu$ is the shear modulus of the matrix and $\kappa$ the bulk modulus of the precipitate. The misfit is small, and energies are kept to second order in it.
6. Oxygen diffusion limits growth. Vacancies and interstitials move fast enough to keep their far-field concentrations at the precipitate.

## Chemical driving force

One formula unit forms by

$$x\,\mathrm{O}+x\beta\,\mathrm{V}+(1+x\gamma)\,\mathrm{Si}\;\rightarrow\;\mathrm{SiO}_x+x\gamma\,\mathrm{I},$$

where Si means an atom together with its lattice site. Silicon balances: $1+x\gamma$ atoms enter, one stays in the oxide, and $x\gamma$ leave as interstitials.

Let $\eta_i$ be the chemical potentials. By premise 3,

$$\eta_i=\eta_i^*+kT\ln S_i .$$

At thermal equilibrium a vacancy can be created or removed at no cost in free energy, so $\eta_V^*=0$. An interstitial can be exchanged with a crystal atom and its site, so $\eta_I^*=\eta_{Si}$. The definition of $C_O^*$ then reads

$$x\eta_O^*+\eta_{Si}=\eta_{\mathrm{SiO}_x}.$$

The terms in $\gamma$ have cancelled, so this reference concentration does not depend on $\beta$ or $\gamma$. Away from the reference state, the free energy change per formula unit is

$$\eta_{\mathrm{SiO}_x}+x\gamma\eta_I-x\eta_O-x\beta\eta_V-(1+x\gamma)\eta_{Si}
=-x\,kT\,(\ln S_O+\beta\ln S_V-\gamma\ln S_I).$$

Dividing by $\Omega_p$ and reversing the sign gives the chemical energy released per precipitate volume:

$$g_c=\frac{x\,kT}{\Omega_p}\,L,\qquad L=\ln\!\left(S_O\,S_V^{\beta}\,S_I^{-\gamma}\right).$$

## Misfit and strain energy

The same reaction fixes the room available. It consumes $1+x\gamma$ filled sites and $x\beta$ vacant ones. If each site has volume $\Omega_{Si}$, the cavity offered to one formula unit is $\Omega_{Si}[1+x(\beta+\gamma)]$. A stress-free precipitate is larger than its cavity by the linear factor $1+\delta$, with

$$(1+\delta)^3=\frac{\Omega_p}{\Omega_{Si}\,[1+x(\beta+\gamma)]}.$$

I take $\delta\ge 0$. Let the cavity have radius $a$, so that the stress-free precipitate has radius $a(1+\delta)$. After insertion the interface sits at $a(1+\varepsilon)$, with $\varepsilon$ still unknown.

For a radial displacement $u(\rho)$, elastic equilibrium requires $\nabla\cdot\mathbf u$ to be constant, hence $u=A\rho+B/\rho^2$. In the matrix $u$ must vanish at infinity, so $A=0$ and $u=\varepsilon a^3/\rho^2$. The strains are

$$e_{\rho\rho}=-\frac{2\varepsilon a^3}{\rho^3},\qquad e_{\theta\theta}=e_{\phi\phi}=\frac{\varepsilon a^3}{\rho^3}.$$

Their sum is zero, so the matrix is sheared without dilatation. Its energy is

$$\int_a^\infty \mu\left(e_{\rho\rho}^2+2e_{\theta\theta}^2\right)4\pi\rho^2\,d\rho
=24\pi\mu\varepsilon^2a^6\int_a^\infty\frac{d\rho}{\rho^4}=8\pi\mu\varepsilon^2a^3 .$$

Per cavity volume $\tfrac43\pi a^3$ this is $6\mu\varepsilon^2$.

Inside the precipitate $u$ must be finite at the centre, so $B=0$ and the compression is uniform. The linear compression is $\delta-\varepsilon$ to first order, the volume compression is three times that, and the energy density is $\tfrac12\kappa[3(\delta-\varepsilon)]^2$. The total per volume is

$$w(\varepsilon)=6\mu\varepsilon^2+\tfrac92\kappa(\delta-\varepsilon)^2 .$$

The interface settles where $w$ is least: $12\mu\varepsilon=9\kappa(\delta-\varepsilon)$, or

$$\varepsilon=\frac{\delta}{1+4\mu/(3\kappa)} .$$

Using the same condition to replace $\tfrac92\kappa(\delta-\varepsilon)^2$ by $6\mu\varepsilon(\delta-\varepsilon)$, we obtain

$$w=6\mu\varepsilon^2+6\mu\varepsilon(\delta-\varepsilon)=6\mu\delta\varepsilon .$$

Since $w$ is already of second order in the misfit, replacing the cavity volume by the stress-free precipitate volume changes the energy at third order, which premise 5 drops.

## Critical radius

Write $g=g_c-w$ for the net energy released per volume. The free energy of forming a precipitate is

$$\Delta G(r)=-\tfrac43\pi r^3g+4\pi r^2\sigma .$$

If $g\le 0$, it rises with $r$ without end and no critical size exists. If $g>0$, its derivative $-4\pi r^2g+8\pi r\sigma$ vanishes at one positive radius, where it changes from positive to negative. This maximum is the critical radius:

$$\boxed{\,r^*=\frac{2\sigma}{\dfrac{x\,kT}{\Omega_p}\ln\!\left(S_O\,S_V^{\beta}\,S_I^{-\gamma}\right)-6\mu\delta\varepsilon}\,},\qquad \varepsilon=\frac{\delta}{1+4\mu/(3\kappa)} .$$

The barrier and the critical number of oxygen atoms follow by substitution:

$$\Delta G^*=\frac{16\pi\sigma^3}{3g^2}=\tfrac43\pi\sigma r^{*2},\qquad n^*=\frac{4\pi r^{*3}}{3v}.$$

## Arrival of oxygen

Around an absorbing sphere of radius $r$, the steady diffusion equation with concentration zero at the surface and $C_O$ far away has the solution $C(\rho)=C_O(1-r/\rho)$. With $D_O$ the oxygen diffusivity, the number of atoms arriving per unit time is

$$k^+(r)=4\pi r^2D_O\left.\frac{dC}{d\rho}\right|_{r}=4\pi rD_OC_O .$$

At the critical size, $k^+=4\pi r^*D_OC_O$. Atoms that leave the precipitate enter through a separate loss rate $k^-$.

## Nucleation rate

Let $f_n$ be the concentration of precipitates with $n$ oxygen atoms. Sizes change by one oxygen atom at a time, and in the steady state the same net current $J$ passes every size:

$$J=k_n^+f_n-k_{n+1}^-f_{n+1}.$$

I fix the loss rate by detailed balance, $k_n^+F_n=k_{n+1}^-F_{n+1}$, with the constrained equilibrium distribution $F_n=N\exp(-\Delta G_n/kT)$. Here $N$ is the concentration of nucleation sites. Then

$$\frac{J}{k_n^+F_n}=\frac{f_n}{F_n}-\frac{f_{n+1}}{F_{n+1}} .$$

Summing over $n$ makes the right side telescope. Take $f_n/F_n=1$ at the smallest size and zero far above the critical size. This leaves

$$J=\left[\sum_n\frac{1}{k_n^+F_n}\right]^{-1}.$$

For a barrier high compared with $kT$, the terms near $n^*$ dominate the sum. In terms of $n$,

$$\Delta G_n=-nvg+4\pi\sigma\left(\frac{3vn}{4\pi}\right)^{2/3}.$$

Its second derivative at $n^*$ is $-\frac{2}{9}(4\pi\sigma r^{*2})/n^{*2}=-\frac{2}{3}\Delta G^*/n^{*2}$. I therefore replace $\Delta G_n$ by

$$\Delta G^*-\tfrac13\Delta G^*\,(n-n^*)^2/n^{*2},$$

$k_n^+$ by its value at $n^*$, and the sum by a Gaussian integral over all $n$. The result is

$$J=Z\,k^+N\,e^{-\Delta G^*/kT},\qquad Z=\frac{1}{n^*}\sqrt{\frac{\Delta G^*}{3\pi kT}} .$$

Inserting $\Delta G^*$, $n^*$ and $k^+$ gives $Zk^+=D_OC_O\,vg/\sqrt{\sigma kT}$. As a further premise, let every dissolved oxygen atom be a possible nucleation site, $N=C_O$. Then

$$J=\frac{D_OC_O^2\,\Omega_p\,g}{x\sqrt{\sigma kT}}\exp\!\left(-\frac{16\pi\sigma^3}{3kT\,g^2}\right),\qquad g=\frac{x\,kT}{\Omega_p}L-6\mu\delta\varepsilon .$$

## What oxygen and point defects do to the rate

Hold $T$, $\sigma$, $D_O$, the elastic constants, $\beta$ and $\gamma$ fixed. Point defects then enter through $L$ alone, whereas oxygen enters through $L$ and through the factor $C_O^2$. Since $dg/dL=x\,kT/\Omega_p$,

$$\frac{d}{dL}\left(-\frac{\Delta G^*}{kT}\right)=\frac{32\pi\sigma^3}{3kT\,g^3}\,\frac{x\,kT}{\Omega_p}=\frac{4\pi r^{*3}}{3v}=n^* .$$

The factor $g$ in front of the exponential adds $b=x\,kT/(\Omega_pg)$. Therefore

$$\frac{\partial\ln J}{\partial\ln C_O}=n^*+b+2,\qquad
\frac{\partial\ln J}{\partial\ln C_V}=\beta\,(n^*+b),\qquad
\frac{\partial\ln J}{\partial\ln C_I}=-\gamma\,(n^*+b).$$

Extra vacancies raise the rate if $\beta>0$, and extra interstitials lower it if $\gamma>0$.

## Under an oxidizing surface

Let recombination keep interstitials and vacancies in local equilibrium, $C_IC_V=C_I^*C_V^*$. Then $S_V=1/S_I$ and

$$L=\ln S_O-(\beta+\gamma)\ln S_I .$$

Injection means $S_I>1$. It takes vacancies away as well as adding interstitials. The loss of vacancies reduces $L$ if $\beta>0$, the added interstitials reduce it if $\gamma>0$, and a smaller $L$ enlarges $r^*$. The misfit $\delta$ also depends on the sum $\beta+\gamma$, so in this situation the way the sum is divided has no influence on $r^*$. A larger sum lowers the strain energy but makes $L$ fall faster with $\ln S_I$.

The formula also tells you how to compensate. Multiplying $C_O$ by $S_I^{\beta+\gamma}$ restores $L$, and with it $r^*$ and the barrier.

## Numerical illustration

Consider a model wafer at 1200 K with precipitates of composition $x=2$. All the following parameters are assumed, so the results belong to the model:

- Volumes: $\Omega_p=$ 0.045 nm$^3$ and $\Omega_{Si}=$ 0.02 nm$^3$.
- Point defects per oxygen atom: $\beta=$ 0.1 and $\gamma=$ 0.4.
- Elastic constants: $\mu=$ 60 GPa and $\kappa=$ 35 GPa.
- Interface energy: $\sigma=$ 0.5 J/m$^2$.
- Oxygen: $C_O=$ 10¹⁸ cm$^{-3}$, $C_O^*=$ 5 × 10¹⁶ cm$^{-3}$ and $D_O=$ 3 × 10⁻¹² cm$^2$/s.
- Interstitial supersaturation under the oxidizing surface: $S_I=$ 2, with $S_V=1/S_I$.

The volumes give $\delta=$ 0.0400, and the elastic constants then give $\varepsilon=$ 0.0122. The strain energy density is $6\mu\delta\varepsilon=$ 0.176 GJ/m$^3$. The prefactor $x\,kT/\Omega_p$ is 0.736 GJ/m$^3$, and $S_O=$ 20.0. The two cases compare as follows.

| Quantity | No injection, $S_I=1$ | With injection |
|---|---|---|
| $L$ | 3.00 | 2.65 |
| $g$ (GJ/m$^3$) | 2.03 | 1.78 |
| $r^*$ (nm) | 0.493 | 0.563 |
| $n^*$ | 22.2 | 33.3 |
| $\Delta G^*$ (eV) | 3.17 | 4.15 |
| $\Delta G^*/kT$ | 30.7 | 40.1 |
| $k^+$ (s$^{-1}$) | 1.86 | 2.12 |
| $Z$ | 0.0811 | 0.0620 |
| $J$ (cm$^{-3}$ s$^{-1}$) | 7210 | 0.495 |

Injection enlarges the critical radius by a factor of 1.14 and divides the nucleation rate by 1.46 × 10⁴. Summing $1/(k_n^+F_n)$ term by term, without the Gaussian step, reproduces both rates to within one percent.

To bring the critical radius under the oxidizing surface back to its value without injection, the model wafer needs an oxygen concentration of 1.41 × 10¹⁸ cm$^{-3}$. The barrier is then restored too, while the factor $C_O^2$ makes the rate 2.00 times the rate without injection.